# Does an abrupt heterojunction put a kink in Burt's exact envelope?: a program that tests the result

```python
"""
Result under test: in psi(x) = sum_n F_n(x) U_n(x), with F_n made only of plane
waves |k| < pi/a, the envelopes stay smooth at an abrupt heterojunction. A kink
(slope ratio mB/mA) appears only in the local effective-mass equation.
Symbols: a lattice period; A well crystal, B barrier crystal; U_n zone-centre
Bloch functions of A; x0 junction position; h = hbar^2/(2 m0) in eV nm^2;
P momentum matrix over hbar in 1/nm; inverse masses in units of 1/m0.
Each crystal potential is v0 + v1 cos(Gx) + v2 cos(2Gx), with G = 2 pi/a.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq

h = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
a = 0.587                       # nm, model period, set to the rough cubic constant of InGaAs/InP
G0 = 2 * math.pi / a
crystal_A = (0.0, 1.0, 0.65)    # eV, round model parameters
crystal_B = (-0.05, 1.0, 1.25)
N, n_well = 51, 11              # cells in the period and in the well
L, x0 = N * a, n_well * a / 2
d_bar = L / 2 - x0
C = 2                           # conduction band index (third band)
V = 1                           # valence band index (second band)


def bulk(v, k=0.0, M=6):
    g = G0 * np.arange(-M, M + 1)
    H = np.diag(h * (k + g)**2 + v[0])
    for step in (1, 2):
        H += v[step] / 2 * (np.eye(len(g), k=step) + np.eye(len(g), k=-step))
    energy, u = np.linalg.eigh(H)
    return energy, u, u.T @ (g[:, None] * u)


def barrier_fourier(q, grading=0.0):
    """Fourier coefficient of the barrier indicator, optionally box-graded."""
    well = 2 * x0 / L * np.sinc(q * x0 / np.pi)
    return np.where(np.abs(q) < 1e-9, 1.0, 0.0) - well * np.sinc(q * grading / (2 * np.pi))


def microscopic(M, grading=0.0):
    """Lowest conduction levels and the envelopes F[n, k] of the first one."""
    J = (N - 1) // 2 + N * M
    K = 2 * np.pi / L * np.arange(-J, J + 1)
    j = np.arange(0, 2 * J + 1)
    q = 2 * np.pi / L * j
    dv = np.array(crystal_B) - np.array(crystal_A)
    pot = dv[0] * barrier_fourier(q, grading)
    pot[0] += crystal_A[0]
    for s in (1, 2):
        pot += dv[s] / 2 * (barrier_fourier(q - s * G0, grading)
                            + barrier_fourier(q + s * G0, grading))
        pot[s * N] += crystal_A[s] / 2
    H = toeplitz(pot) + np.diag(h * K**2)
    levels, vec = eigh(H, subset_by_index=[2 * N, 2 * N + 1])
    u = bulk(crystal_A, 0.0, M)[1]
    F = u.T @ vec[:, 0].reshape(2 * M + 1, N)
    return levels, F * np.sign(F[C].sum())


def evaluate(coef, x, order=0):
    """Derivative of given order of sum_k coef_k exp(ikx)/sqrt(L)."""
    half = (len(coef) - 1) // 2
    k = 2 * np.pi / L * np.arange(-half, half + 1)
    x = np.atleast_1d(x)
    return np.real(np.exp(1j * np.outer(x, k)) @ ((1j * k)**order * coef)) / math.sqrt(L)


# Bulk bands and masses
eA, uA, PA = bulk(crystal_A)
eB, uB, PB = bulk(crystal_B)
EcA, Vb = eA[C], eB[C] - eA[C]


def inverse_mass(bands, P, E):
    others = [r for r in range(len(bands)) if r != C]
    return 1 + sum(4 * h * P[C, r]**2 / (E - bands[r]) for r in others)


ivA, ivB = inverse_mass(eA, PA, eA[C]), inverse_mass(eB, PB, eB[C])
dk = 0.001 * G0
for crystal, iv in ((crystal_A, ivA), (crystal_B, ivB)):
    curve = (bulk(crystal, dk)[0][C] + bulk(crystal, -dk)[0][C]
             - 2 * bulk(crystal)[0][C]) / (2 * h * dk**2)
    assert abs(curve / iv - 1) < 2e-3      # finite step in k

# Microscopic state from plane waves, with convergence
levels, F = microscopic(6)
levels8, F8 = microscopic(8)
E_pw = levels[0]
assert EcA < E_pw < EcA + Vb
shift_E = levels8[0] - levels[0]
curv6, curv8 = evaluate(F[C], x0, 2)[0], evaluate(F8[C], x0, 2)[0]
assert abs(shift_E) < 1e-5
assert abs(curv8 - curv6) < 2e-3 * abs(evaluate(F[C], 0.0)[0])

# The same state by direct integration in real space
gl_x, gl_w = np.polynomial.legendre.leggauss(24)
nodes = np.concatenate([(i + (gl_x + 1) / 2) * a / 2 for i in range(N)])
weights = np.tile(gl_w * a / 4, N)


def integrate(E, points=False):
    y, pieces = [1.0, 0.0], []
    for v, lo, hi in ((crystal_A, 0.0, x0), (crystal_B, x0, L / 2)):
        def rhs(x, s, v=v):
            pot = v[0] + v[1] * math.cos(G0 * x) + v[2] * math.cos(2 * G0 * x)
            return [s[1], (pot - E) / h * s[0]]
        grid = None
        if points:
            inside = nodes[(nodes > lo) & (nodes < hi)]
            grid = np.append(inside, hi)
        sol = solve_ivp(rhs, (lo, hi), y, method="DOP853", rtol=1e-11,
                        atol=1e-13, t_eval=grid)
        y = sol.y[:, -1]
        if points:
            pieces.append(sol.y[0, :-1])
    return np.concatenate(pieces) if points else y[1]


E_ode = brentq(integrate, E_pw - 1e-3, E_pw + 1e-3, xtol=1e-13)
assert abs(E_ode - E_pw) < 1e-5
psi_half = integrate(E_ode, True)
x_all = np.concatenate([-nodes[::-1], nodes])
w_all = np.concatenate([weights[::-1], weights])
psi = np.concatenate([psi_half[::-1], psi_half])
psi /= math.sqrt(np.sum(w_all * psi**2))

# Envelopes by filtering conj(U_n) psi to the first zone
k_zone = 2 * np.pi / L * np.arange(-(N - 1) // 2, (N - 1) // 2 + 1)
U = np.exp(1j * np.outer(x_all, G0 * np.arange(-6, 7))) @ uA
waves = np.exp(1j * np.outer(x_all, k_zone)) / math.sqrt(L)
F_ode = (U.conj() * (w_all * psi)[:, None]).T @ waves.conj()
sign = np.sign(F_ode[C].real.sum())
F_ode, psi = F_ode * sign, psi * sign
top = np.max(np.abs(F_ode[C]))
envelope_error = np.max(np.abs(F_ode[C] - F[C])) / top
assert envelope_error < 1e-4
rebuilt = np.sum(U * (waves @ F_ode.T), axis=1)
rebuild_error = np.max(np.abs(rebuilt - psi)) / np.max(np.abs(psi))
assert rebuild_error < 1e-3     # finite number of bands

# Exact envelope equation, with the abrupt potential integrated directly
dv = np.array(crystal_B) - np.array(crystal_A)
step_pot = np.where(np.abs(x_all) > x0, dv[0] + dv[1] * np.cos(G0 * x_all)
                    + dv[2] * np.cos(2 * G0 * x_all), 0.0)
source = (U.conj() * (w_all * step_pot * psi)[:, None]).T @ waves.conj()
residual = 0.0
for n in (V, C):
    row = ((eA[n] + h * k_zone**2 - E_ode) * F_ode[n]
           + 2 * h * k_zone * (PA[n] @ F_ode) + source[n])
    residual = max(residual, np.max(np.abs(row)) / top)
assert residual < 1e-6
assert np.max(np.abs(source[C])) / top > 1e-3   # the junction term matters

# Smoothness of the exact envelope
fine = np.linspace(-L / 2, L / 2, 6001)
f_max = np.max(np.abs(evaluate(F[C], fine)))
s_max = np.max(np.abs(evaluate(F[C], fine, 1)))
c_max = np.max(np.abs(evaluate(F[C], fine, 2)))
assert s_max <= np.pi / a * f_max and c_max <= (np.pi / a)**2 * f_max


def slope_change(dist):
    s = evaluate(F[C], np.array([x0 - dist / 2, x0 + dist / 2]), 1)
    return s[1] - s[0]


changes = [slope_change(a / f) for f in (1, 10, 100)]
assert abs(changes[2] / changes[1] - 0.1) < 0.01


# Local effective-mass equation: F and F'/m continuous
def masses_at(E, energy_dependent):
    if energy_dependent:
        return inverse_mass(eA, PA, EcA + E), inverse_mass(eB, PB, EcA + E)
    return ivA, ivB


def wave_numbers(E, energy_dependent):
    iA, iB = masses_at(E, energy_dependent)
    return math.sqrt(E / (h * iA)), math.sqrt((Vb - E) / (h * iB)), iA, iB


def local_level(energy_dependent, antiperiodic=False):
    def mismatch(E):
        k, kap, iA, iB = wave_numbers(E, energy_dependent)
        t = math.tanh(kap * d_bar)
        t = 1 / t if antiperiodic else t
        return iA * k * math.sin(k * x0) - iB * kap * t * math.cos(k * x0)
    return brentq(mismatch, 1e-6, Vb - 1e-9, xtol=1e-15)


def local_slope(E, energy_dependent, x, norm=1.0):
    k, kap, _, _ = wave_numbers(E, energy_dependent)
    beta = math.cos(k * x0) / math.cosh(kap * d_bar)
    total = (x0 + math.sin(2 * k * x0) / (2 * k)
             + beta**2 * (d_bar + math.sinh(2 * kap * d_bar) / (2 * kap)))
    amp = math.sqrt(norm / total)
    if x < x0:
        return -amp * k * math.sin(k * x)
    return -amp * beta * kap * math.sinh(kap * (L / 2 - x))


E_exact = E_pw - EcA
E_edge, E_dep = local_level(False), local_level(True)
assert abs(E_dep - E_exact) < 5e-3
weight_c = np.sum(np.abs(F[C])**2)
weight_v = np.sum(np.abs(F[V])**2)
tiny = 1e-9
dep_in = local_slope(E_dep, True, x0 - tiny, weight_c)
dep_out = local_slope(E_dep, True, x0 + tiny, weight_c)
dep_jump = dep_out - dep_in
for side in (-2, 2):
    gap = evaluate(F[C], x0 + side * a, 1)[0] - local_slope(E_dep, True, x0 + side * a, weight_c)
    assert abs(gap) < 0.3 * abs(dep_jump)

# Slopes of the exact envelope extrapolated from away from the junction
kE, kapE, iAE, iBE = wave_numbers(E_exact, True)
xa, xb = np.linspace(0, 4 * a, 200), np.linspace(x0 + 1.5 * a, x0 + 6 * a, 200)
ga, gb = np.cos(kE * xa), np.cosh(kapE * (L / 2 - xb))
amp_a = ga @ evaluate(F[C], xa) / (ga @ ga)
amp_b = gb @ evaluate(F[C], xb) / (gb @ gb)
far_in = -amp_a * kE * math.sin(kE * x0)
far_out = -amp_b * kapE * math.sinh(kapE * d_bar)
far_ratio, mass_ratio = far_out / far_in, iAE / iBE
assert abs(far_ratio / mass_ratio - 1) < 0.1


# Local equation solved in plane waves of 1, 3 and 9 zones, no matching imposed
def local_plane_waves(zones):
    J = (zones * N - 1) // 2
    k = 2 * np.pi / L * np.arange(-J, J + 1)
    th = toeplitz(barrier_fourier(2 * np.pi / L * np.arange(2 * J + 1)))
    H = h * np.outer(k, k) * (ivA * np.eye(len(k)) + (ivB - ivA) * th) + Vb * th
    e, v = eigh(H, subset_by_index=[0, 0])
    return e[0], v[:, 0] * np.sign(v[:, 0].sum()), k


local_runs = {z: local_plane_waves(z) for z in (1, 3, 9)}
local_curv = {z: evaluate(r[1], x0, 2)[0] for z, r in local_runs.items()}
assert local_runs[1][0] > local_runs[3][0] > local_runs[9][0] > E_edge - 1e-9
assert local_runs[1][0] - E_edge < 2e-3 and local_runs[9][0] - E_edge < 2e-4
assert 2.5 < local_curv[9] / local_curv[3] < 3.8
edge_in = local_slope(E_edge, False, x0 - tiny)
edge_out = local_slope(E_edge, False, x0 + tiny)
for side in (-0.5, 0.5):
    gap = (evaluate(local_runs[9][1], x0 + side * a, 1)[0]
           - local_slope(E_edge, False, x0 + side * a))
    assert abs(gap) < 0.1 * abs(edge_out - edge_in)
outside = np.sum(local_runs[9][1][np.abs(local_runs[9][2]) > np.pi / a]**2)

# Sizes of neglected effects
levels_gr, F_gr = microscopic(6, a)
image_width = abs(local_level(True, True) - E_dep)
kT = const.k * 300 / const.e
split_A, split_B = 0.3, 0.1     # eV, rough spin-orbit splittings


def kane_inverse_mass(bands, P, split):
    e = E_pw - bands[V]
    return 1 + 4 * h * P[C, V]**2 * (2 / e + 1 / (e + split)) / 3


so_ratio = kane_inverse_mass(eA, PA, split_A) / kane_inverse_mass(eB, PB, split_B)

print(f"lattice period a = {a:.3f} nm; well {2*x0:.3f} nm; period {L:.3f} nm")
print(f"junction at x0 = {x0:.4f} nm; zone edge pi/a = {np.pi/a:.4f} 1/nm")
print("A: v0, v1, v2 =", crystal_A, "eV")
print("B: v0, v1, v2 =", crystal_B, "eV")
print(f"gap A = {eA[C]-eA[V]:.4f} eV; gap B = {eB[C]-eB[V]:.4f} eV")
print(f"conduction step = {Vb:.4f} eV; valence step = {eB[V]-eA[V]:.4f} eV")
print(f"band-edge masses: A {1/ivA:.5f}, B {1/ivB:.5f} m0")
print(f"masses at the level: A {1/iAE:.5f}, B {1/iBE:.5f} m0")
print(f"exact level above A edge = {1e3*E_exact:.3f} meV")
print(f"next level above A edge = {1e3*(levels[1]-EcA):.3f} meV")
print(f"local level, band-edge masses = {1e3*E_edge:.3f} meV")
print(f"local level, energy-dependent masses = {1e3*E_dep:.3f} meV")
print(f"level shift, 13 to 17 waves per k = {1e6*shift_E:.4f} micro-eV")
print(f"direct integration minus plane waves = {1e6*(E_ode-E_pw):.4f} micro-eV")
print(f"envelope difference of the two roads = {envelope_error:.1e} (relative)")
print(f"psi rebuilt from 13 envelopes: error {rebuild_error:.1e} (relative)")
print(f"exact envelope equation: residual {residual:.1e} eV (relative to F)")
print(f"weights: conduction {weight_c:.5f}, valence {weight_v:.5f}")
print(f"exact F_c: at 0 {evaluate(F[C],0.)[0]:.5f}, at x0 {evaluate(F[C],x0)[0]:.5f} nm^-1/2")
print(f"max |F_c'| = {s_max:.5f} nm^-3/2; bound {np.pi/a*f_max:.5f}")
print(f"max |F_c''| = {c_max:.5f} nm^-5/2; bound {(np.pi/a)**2*f_max:.5f}")
print("slopes in nm^-3/2: (x-x0)/a, exact, local with m(E)")
for r in (-2, -1, -0.5, -0.25, 0.25, 0.5, 1, 2):
    print(f"  {r:6.2f}  {evaluate(F[C], x0+r*a, 1)[0]:.5f}  "
          f"{local_slope(E_dep, True, x0+r*a, weight_c):.5f}")
print(f"exact slope at x0 = {evaluate(F[C], x0, 1)[0]:.5f} nm^-3/2")
print(f"local m(E) slopes at x0: {dep_in:.5f} | {dep_out:.5f} nm^-3/2")
print(f"local band-edge slopes at x0: {edge_in:.5f} | {edge_out:.5f} nm^-3/2")
print("exact slope change across a, a/10, a/100 (nm^-3/2):")
print("  " + ", ".join(f"{c:.6f}" for c in changes))
print(f"extrapolated exact slopes: {far_in:.5f} | {far_out:.5f} nm^-3/2")
print(f"their ratio = {far_ratio:.4f}; mB(E)/mA(E) = {mass_ratio:.4f}")
print(f"band-edge mB/mA = {ivA/ivB:.4f}")
print(f"exact F_c'' at x0: 13 waves {curv6:.5f}, 17 waves {curv8:.5f} nm^-5/2")
print("local equation in plane waves: zones, level (meV), F'' at x0 (nm^-5/2)")
for z in (1, 3, 9):
    print(f"  {z}  {1e3*local_runs[z][0]:.4f}  {local_curv[z]:.5f}")
print(f"local F weight outside first zone = {outside:.2e}")
print(f"one-cell grading: level shift {1e3*(levels_gr[0]-E_pw):.4f} meV")
print(f"one-cell grading: F_c'' at x0 = {evaluate(F_gr[C],x0,2)[0]:.5f} nm^-5/2")
print(f"coupling to images: level change {1e6*image_width:.3f} micro-eV")
print(f"rough spin-orbit splittings: A {split_A}, B {split_B} eV")
print(f"mass ratio at the level with spin-orbit, P not refitted to the masses = {so_ratio:.4f}")
print(f"kT at 300 K = {1e3*kT:.2f} meV; depth below barrier = {1e3*(Vb-E_exact):.2f} meV")
print("finished without a failed check")
```

Running it gives:

```
lattice period a = 0.587 nm; well 6.457 nm; period 29.937 nm
junction at x0 = 3.2285 nm; zone edge pi/a = 5.3519 1/nm
A: v0, v1, v2 = (0.0, 1.0, 0.65) eV
B: v0, v1, v2 = (-0.05, 1.0, 1.25) eV
gap A = 0.7481 eV; gap B = 1.3361 eV
conduction step = 0.2307 eV; valence step = -0.3573 eV
band-edge masses: A 0.04177, B 0.07195 m0
masses at the level: A 0.04535, B 0.06370 m0
exact level above A edge = 67.126 meV
next level above A edge = 218.894 meV
local level, band-edge masses = 66.770 meV
local level, energy-dependent masses = 67.842 meV
level shift, 13 to 17 waves per k = -0.3908 micro-eV
direct integration minus plane waves = -0.6637 micro-eV
envelope difference of the two roads = 1.3e-06 (relative)
psi rebuilt from 13 envelopes: error 2.1e-04 (relative)
exact envelope equation: residual 9.5e-11 eV (relative to F)
weights: conduction 0.96403, valence 0.03593
exact F_c: at 0 0.41246, at x0 0.25062 nm^-1/2
max |F_c'| = 0.11439 nm^-3/2; bound 2.20748
max |F_c''| = 0.06735 nm^-5/2; bound 11.81434
slopes in nm^-3/2: (x-x0)/a, exact, local with m(E)
   -2.00  -0.06604  -0.06484
   -1.00  -0.07518  -0.08024
   -0.50  -0.09002  -0.08712
   -0.25  -0.09980  -0.09034
    0.25  -0.11357  -0.12150
    0.50  -0.11390  -0.11254
    1.00  -0.10127  -0.09656
    2.00  -0.06985  -0.07108
exact slope at x0 = -0.10841 nm^-3/2
local m(E) slopes at x0: -0.09340 | -0.13117 nm^-3/2
local band-edge slopes at x0: -0.08620 | -0.14847 nm^-3/2
exact slope change across a, a/10, a/100 (nm^-3/2):
  -0.023878, -0.002880, -0.000289
extrapolated exact slopes: -0.09230 | -0.13160 nm^-3/2
their ratio = 1.4257; mB(E)/mA(E) = 1.4047
band-edge mB/mA = 1.7225
exact F_c'' at x0: 13 waves -0.04915, 17 waves -0.04916 nm^-5/2
local equation in plane waves: zones, level (meV), F'' at x0 (nm^-5/2)
  1  67.0760  -0.07722
  3  66.8743  -0.28367
  9  66.8047  -0.91121
local F weight outside first zone = 5.10e-06
one-cell grading: level shift 1.0586 meV
one-cell grading: F_c'' at x0 = -0.03684 nm^-5/2
coupling to images: level change 0.751 micro-eV
rough spin-orbit splittings: A 0.3, B 0.1 eV
mass ratio at the level with spin-orbit, P not refitted to the masses = 1.3165
kT at 300 K = 25.85 meV; depth below barrier = 163.53 meV
finished without a failed check
```
